# Conduction-Band Nonparabolicity from the Two-Band Kane Model

Q: A single effective mass makes a conduction band a parabola. I accept that the true band must bend away from the parabola somewhere, but I doubt that two states can say how. Where would a two-state Hamiltonian come from?

A: From writing the crystal wave function in terms of the states at the band edge. I use Hartree atomic units, in which $\hbar$, the electron mass and the elementary charge are one. Let the one-electron Hamiltonian be $p^2/2+U$, with $U$ periodic, and let $k$ be the wave number measured from the band edge. Write the wave function as $e^{ikx}$ times a sum of band-edge states $|n\rangle$ with energies $E_n$. Since $e^{-ikx}\,p\,e^{ikx}=p+k$, the Hamiltonian acting on that sum is

$$
\frac{(p+k)^2}{2}+U=\frac{p^2}{2}+U+kp+\frac{k^2}{2}.
$$

The first two terms give $E_n$ on the diagonal. The last is a number, so it also sits on the diagonal. The term $kp$ connects different states.

Now keep one conduction state $|c\rangle$ and one valence state $|v\rangle$. Put the energy zero at the conduction edge, so that $E_c=0$ and $E_v=-E_g$ with $E_g>0$. I assume that the edge states have definite and opposite parity. Then $\langle c|p|c\rangle=\langle v|p|v\rangle=0$, while $P=\langle c|p|v\rangle$ may be nonzero. The phase of $|v\rangle$ is free, and I choose it to make $P$ real and positive. The result is

$$
H=\begin{pmatrix} k^2/2 & Pk\\ Pk & -E_g+k^2/2\end{pmatrix}.
$$

All other bands have been dropped, and so has spin-orbit coupling. Those are assumptions of the model.

Q: That is one-dimensional. A cubic semiconductor has three p-like valence states at the edge, not one.

A: Without spin-orbit coupling, cubic symmetry gives $\langle c|p_i|v_j\rangle=P\delta_{ij}$ for an s-like conduction state. The coupling of $|c\rangle$ to $|v_j\rangle$ is then $Pk_j$. Form the normalized combination

$$
|v_\parallel\rangle=\sum_j\frac{k_j}{k}|v_j\rangle,\qquad k=|\mathbf k|.
$$

Its coupling to $|c\rangle$ is $\sum_j (k_j/k)Pk_j=Pk$. A combination $\sum_j a_j|v_j\rangle$ with $\mathbf a\perp\mathbf k$ has coupling $P\,\mathbf a\cdot\mathbf k=0$. Two valence states therefore decouple, and the conduction band follows from the same $2\times2$ matrix with $k=|\mathbf k|$. Diagonalizing the four-state matrix for an oblique direction of $\mathbf k$ confirms this.

The two decoupled states have energy $-E_g+k^2/2$, which curves upward. A heavy-hole band that curves downward needs the remote bands, so this model should not be trusted for it.

Q: Then let us have the conduction band. You want to eliminate the valence state, which means dividing by something. Can that something vanish?

A: First I drop $k^2/2$ from both diagonal entries; what this costs has to be worked out afterwards. With amplitudes $c_c$ and $c_v$, the eigenvalue equation has the two rows

$$
Pk\,c_v=E\,c_c,\qquad Pk\,c_c-E_g\,c_v=E\,c_v .
$$

The second row says $(E+E_g)c_v=Pk\,c_c$. Suppose $E=-E_g$ with $k\neq0$. Then $Pk\,c_c=0$ forces $c_c=0$, and the first row forces $c_v=0$, which is no state at all. So for $k\ne0$ the division is safe, and

$$
c_v=\frac{Pk}{E+E_g}\,c_c .
$$

At $k=0$ the conduction state has $E=0$, and the division is safe there too. Insert $c_v$ into the first row. The amplitude $c_c$ cannot be zero, because $c_v$ would then vanish with it, so it can be cancelled:

$$
E=\frac{P^2k^2}{E+E_g}.
$$

Q: The unknown energy is now on both sides. What has been gained?

A: A relation that can be read directly. Multiply by $E+E_g$ and divide by $E_g$:

$$
E\left(1+\frac{E}{E_g}\right)=\frac{P^2k^2}{E_g}.
$$

Near the edge $E/E_g$ is small, and the left side reduces to $E$. The band-edge mass $m$ is defined by $E\simeq k^2/(2m)$, so

$$
\frac1m=\frac{2P^2}{E_g}.
$$

The right side is then $k^2/(2m)$ for every $k$, not just for small $k$, and the relation reads

$$
E(1+\alpha E)=\frac{k^2}{2m},\qquad \alpha=\frac1{E_g}.
$$

No expansion in $k$ was used. Within the two-band model without the free-electron term, this form is exact.

Q: A quadratic equation has two roots. Which one is the conduction band?

A: Written out, the equation is $E^2+E_gE-P^2k^2=0$, with roots

$$
E_\pm=\frac{-E_g\pm\sqrt{E_g^2+4P^2k^2}}{2}.
$$

Their product is $-P^2k^2$, so for $k\ne0$ one is positive and one negative. The positive root starts from zero at $k=0$ and is the conduction band. The other starts from $-E_g$ and is the valence band. Their sum is $-E_g$, so the two bands are mirror images about midgap.

Take round model parameters, $E_g=0.03$ hartree and $P=0.5$. The mass is $m=0.03/(2\times0.25)=0.06$ electron masses, and $\alpha=1/0.03=33.3$ per hartree, or 1.225 per eV. At $k=0.04$ inverse bohr,

$$
E=\frac{-0.03+\sqrt{0.0009+0.0016}}{2}=\frac{-0.03+0.05}{2}=0.01\ \text{hartree}.
$$

As a check, $0.01\,(1+0.01/0.03)=0.01333$, which equals $k^2/(2m)=0.0016/0.12$.

Q: I could have treated the valence state by second-order perturbation theory. That also eliminates it, and it gives a parabola. Why does your elimination bend the band?

A: Because the denominator depends on the energy being sought. Second-order perturbation theory uses the band-edge separation and sets $E=0$ in the denominator:

$$
E_{\rm par}=\frac{P^2k^2}{E_g}.
$$

The full relation says that this same quantity equals $E+E^2/E_g$. Therefore

$$
E_{\rm par}-E=\frac{E^2}{E_g}.
$$

The whole departure from the parabola comes from freezing the denominator. Physically, the valence state pushes the conduction state up. As the conduction energy rises, its distance from the unperturbed valence level grows from $E_g$ to $E_g+E$, and the push becomes less effective than the parabola assumes.

At $k=0.04$ the parabola gives 0.01333 hartree against the true 0.01000, an excess of one third of the true energy. At $k=0.08$ it gives 0.0533 against 0.0277, nearly twice the true value.

Q: Higher orders of perturbation theory would repair that, surely.

A: Only for small enough $k$. The root can be written as

$$
E=\frac{E_g}{2}\left(\sqrt{1+x}-1\right),\qquad x=\frac{4P^2k^2}{E_g^2},
$$

and the power series of $\sqrt{1+x}$ diverges for $x>1$, that is, for $k>E_g/(2P)$. Here that limit is 0.03 inverse bohr. At $k=0.04$ the series in $k^2$ diverges, while the closed relation still gives the model's energy.

The two limits show what lies on either side. For $k\ll E_g/(2P)$ the band is the parabola. For $k\gg E_g/(2P)$ the square root $\sqrt{1+x}$ approaches $2Pk/E_g$, and $E\simeq Pk-E_g/2$, a straight line. If the gap closes at fixed $P$, the mass goes to zero, $\alpha$ diverges, and the band is linear from the start, $E=Pk$.

Q: You removed the valence amplitude from the equation. Did you remove it from the electron?

A: No. Its weight follows from the elimination formula. Using $P^2k^2=E(E+E_g)$,

$$
\frac{c_v^2}{c_c^2}=\frac{P^2k^2}{(E+E_g)^2}=\frac{E}{E+E_g}.
$$

Normalization, $c_c^2+c_v^2=1$, then gives the valence weight

$$
w_v=\frac{E/(E+E_g)}{1+E/(E+E_g)}=\frac{E}{E_g+2E}.
$$

It is zero at the edge and tends to one half far above it. At $k=0.04$ it is $0.01/0.05=0.20$. An electron only 0.01 hartree above the edge already has one fifth valence character. A matrix element computed with the conduction state alone would miss that part.

Q: What has become of the effective mass? You still have $m$ in the formula, but the band is not a parabola.

A: The symbol $m$ is the mass at the edge. Away from it, one must say which property the mass is to describe. For the velocity, differentiate $E+\alpha E^2=k^2/(2m)$ with respect to $k$:

$$
(1+2\alpha E)\frac{dE}{dk}=\frac{k}{m}.
$$

The momentum mass, defined as $k$ divided by the velocity $dE/dk$, is

$$
m_p=m(1+2\alpha E)=m\left(1+\frac{2E}{E_g}\right).
$$

At $k=0.04$ this is $0.06\,(1+0.02/0.03)=0.10$ electron masses, and at $k=0.08$ it is 0.171. The values agree with numerical derivatives of the diagonalized energy.

The curvature along $\mathbf k$ gives a different mass. Differentiating once more,

$$
(1+2\alpha E)\frac{d^2E}{dk^2}+2\alpha\left(\frac{dE}{dk}\right)^2=\frac1m .
$$

From the velocity and $k^2=2mE(1+\alpha E)$,

$$
\left(\frac{dE}{dk}\right)^2=\frac{k^2}{m^2(1+2\alpha E)^2}=\frac{2E(1+\alpha E)}{m(1+2\alpha E)^2}.
$$

Hence

$$
\frac{d^2E}{dk^2}=\frac{(1+2\alpha E)^2-4\alpha E(1+\alpha E)}{m(1+2\alpha E)^3}=\frac{1}{m(1+2\alpha E)^3},
$$

because the numerator equals one. The curvature mass is $m(1+2\alpha E)^3$ and grows faster than the momentum mass. The two agree at the edge.

Q: Does this matter for counting electrons, or just for how they move?

A: It matters for counting too. In three dimensions, with two spin states, the number of states per volume inside a sphere of radius $k$ is $k^3/(3\pi^2)$. Its derivative with respect to energy is

$$
g(E)=\frac{k^2}{\pi^2}\frac{dk}{dE}=\frac{k\,m(1+2\alpha E)}{\pi^2}
=\frac{m\sqrt{2mE(1+\alpha E)}\,(1+2\alpha E)}{\pi^2}.
$$

For $\alpha=0$ this is the parabolic density of states. Both extra factors exceed one when $E>0$, so the nonparabolic band holds more states at a given energy. A given electron density therefore fills it to a lower Fermi energy at zero temperature.

Q: Now the term you threw away. A free electron has kinetic energy $k^2/2$. Why should I let you ignore it?

A: Compare it with what was kept. From $P^2k^2=E(E+E_g)$,

$$
\frac{k^2/2}{E}=\frac{E+E_g}{2P^2}=m_0\left(1+\frac{E}{E_g}\right),\qquad m_0=\frac{E_g}{2P^2},
$$

where $m_0$ denotes the band-edge mass of the simplified model. Two conditions follow: $m_0\ll1$, and $E\ll E_g/m_0$. A light band-edge mass is necessary, but it does not justify the neglect at every energy. In the example the ratio is 0.066 at $k=0.02$, 0.080 at $k=0.04$ and 0.115 at $k=0.08$.

Q: Eight per cent is not nothing. Put the term back and show me whether $\alpha$ is still $1/E_g$.

A: It is not. The restored term is $k^2/2$ times the identity matrix, so it shifts both energies and leaves the eigenvectors alone. Define $\varepsilon=E-k^2/2$. This shifted energy obeys the earlier relation,

$$
\varepsilon\left(1+\frac{\varepsilon}{E_g}\right)=Ak^2,\qquad A=\frac{P^2}{E_g}.
$$

For small $k$, try $\varepsilon=Ak^2+Bk^4+\dots$. The terms in $k^4$ give $B+A^2/E_g=0$, so

$$
E=\left(\frac12+A\right)k^2-\frac{A^2}{E_g}k^4+\dots
$$

The coefficient of $k^2$ must be $1/(2m)$, which gives the corrected mass

$$
\frac1m=1+\frac{2P^2}{E_g}.
$$

Now require $E(1+\alpha E)=k^2/(2m)$ through order $k^4$. The $k^4$ terms on the left must cancel:

$$
-\frac{A^2}{E_g}+\frac{\alpha}{(2m)^2}=0
\quad\Longrightarrow\quad
\alpha=\frac{(2mA)^2}{E_g}.
$$

Since $A=1/(2m)-1/2$, we have $2mA=1-m$, and

$$
\alpha=\frac{(1-m)^2}{E_g}.
$$

Here $m$ is in units of the free-electron mass. In the example $1/m=1+16.67=17.67$, so $m=0.0566$ and $\alpha=0.890/0.03=29.7$ per hartree, or 1.09 per eV. That is 11% below $1/E_g$.

Q: So "inverse to the gap" is lost?

A: As a strict law at fixed $P$, yes. The mass itself depends on the gap: $m=E_g/(E_g+2P^2)$, so $1-m=2P^2/(E_g+2P^2)$ and

$$
\alpha=\frac{4P^4}{E_g(E_g+2P^2)^2}.
$$

For $E_g\ll2P^2$, expanding the square gives $\alpha\simeq1/E_g-1/P^2$, whose leading term is the simple law. For $E_g\gg2P^2$ the formula tends to $4P^4/E_g^3$, a much faster fall.

With $P=0.5$, the product $\alpha E_g$ taken from the diagonalized bands is 0.943 at a gap of 0.015 hartree, 0.890 at 0.03, 0.797 at 0.06 and 0.650 at 0.12. Without the free-electron term it is 1.000 at all four gaps. The failure of the simple law thus grows with the gap, as the condition $m_0\ll1$ leads one to expect.

Q: Is the corrected formula at least exact, as the first one was?

A: No. If $E(1+\alpha E)=k^2/(2m)$ held for all $k$ with a constant $\alpha>0$, then $E$ would grow linearly at large $k$. With the free-electron term, $\varepsilon$ grows linearly but $E=\varepsilon+k^2/2$ grows quadratically. No constant positive $\alpha$ can describe both ends. Nor can $\alpha=0$, since the $k^4$ coefficient is not zero.

At $k=0.04$ the full two-band energy is 0.010800 hartree, the earlier 0.010000 plus $k^2/2=0.0008$. Give both approximate formulas the same corrected mass, 0.0566. With $\alpha=1/E_g$ the energy is 0.010475, which is 3.0% below the full value. With $\alpha=(1-m)^2/E_g$ it is 0.010723, which is 0.7% below. The simple $\alpha$ is too large and bends the band too much. An error of 0.7% remains because the formula was matched to the two-band energy only through order $k^4$.

This comparison also shows that the size of the error depends on what is held fixed. Dropping the free-electron term at fixed $P$ costs 7.4% of the full energy here. Using the correct edge mass together with $\alpha=1/E_g$ costs 3.0%, because the $k^2$ coefficient is then right.

Q: All of this compares the two-band model with itself. Does a Schrödinger equation with more than two states behave this way?

A: One can be built for which the two-band form is derived rather than assumed. Take a one-dimensional crystal with potential

$$
U(x)=2V\cos Gx=V\left(e^{iGx}+e^{-iGx}\right),\qquad V>0.
$$

Near the zone boundary, the two leading plane waves have wave numbers $q+G/2$ and $q-G/2$. Call them $|+\rangle$ and $|-\rangle$. Their kinetic energies are

$$
\frac{(q\pm G/2)^2}{2}=\frac{q^2}{2}+\frac{G^2}{8}\pm\frac{qG}{2},
$$

and the potential couples them with strength $V$. Form $|c\rangle=(|+\rangle+|-\rangle)/\sqrt2$ and $|v\rangle=(|+\rangle-|-\rangle)/\sqrt2$. The diagonal energies are $q^2/2+G^2/8+V$ for $|c\rangle$ and $q^2/2+G^2/8-V$ for $|v\rangle$. The coupling is half the difference of the two kinetic energies, $qG/2$. Subtracting the constant $G^2/8+V$ leaves the two-band matrix $H$ derived at the start, with

$$
k=q,\qquad E_g=2V,\qquad P=\frac G2 .
$$

Choosing $G=1$ inverse bohr and $V=0.015$ hartree reproduces the parameters of the example.

Q: With two plane waves it is still two states.

A: So use twelve. The next plane waves, at $\pm3G/2$, have kinetic energy $9G^2/8$ at the zone boundary, which is $G^2=1$ hartree above the leading pair. The coupling $V=0.015$ hartree is small compared with that separation, so their influence should be weak but not zero.

The numerical gap is 0.02999 hartree and the momentum matrix element is 0.5002. Put into the two-band formulas, they predict a mass of 0.0565 and $\alpha=29.68$ per hartree. The mass and $\alpha$ extracted from the twelve-wave band near its edge agree with these to the digits quoted. The inverse gap is 33.34 per hartree and does not fit. For this crystal the factor $(1-m)^2$ is needed.

Q: Would you promise the same agreement for a real semiconductor?

A: No. This crystal was chosen so that the remote bands are far away and weakly coupled. Where they are not, they add their own terms to the mass and to the $k^4$ coefficient, and $\alpha$ is no longer fixed by $E_g$ and $m$ alone. One such term can be followed directly. Remote bands change the curvature of the coupled valence state, so that its diagonal entry becomes $-E_g+bk^2$. Elimination then gives $E=k^2/2+P^2k^2/(E+E_g-bk^2)$, the $k^4$ coefficient is $-A\,(1/(2m)-b)/E_g$, and $\alpha E_g=(1-m)(1-2mb)$. The mass is unchanged, and $b=1/2$ returns $(1-m)^2$. In a cubic semiconductor $b$ is typically negative and depends on the direction of $\mathbf k$. It then works against the free-electron correction and can outweigh it, so that $\alpha E_g$ may reach or exceed one even when the two-band mass is accurate. The factor $(1-m)^2$ is therefore not an assured improvement over $1/E_g$ for a real material. Spin-orbit coupling splits the valence states, so that more than one energy denominator enters. The isotropic coupling used here also gives a conduction band with no dependence on direction, so it cannot describe warping.

For a band computed from first principles, the formula therefore serves as a check on the two-band assumptions, not as a prediction of $\alpha$. Extract $m$ and $\alpha$ from energies close to the edge, along several directions of $\mathbf k$, because $\alpha$ can depend on direction even where cubic symmetry makes $m$ isotropic, and compare $\alpha E_g$ with $(1-m)^2$, using the gap of the same calculation. Here $E_g$ is the vertical gap, between the conduction edge and the valence state coupled to it at the same wave vector. In a material with an indirect gap it is not the fundamental gap, and in a valley away from the zone centre the comparison has meaning only along directions in which that valence state couples to the conduction state, with the mass for that direction. The check presumes a local potential, like $U$ in the Hamiltonian at the start. A nonlocal potential, as in a hybrid functional or in the projectors of a pseudopotential, can change the free-electron term and the coupling. A rigid upward shift of the conduction band changes the gap but neither $m$ nor $\alpha$, so the gap must be taken before such a shift. With a local potential, a clear disagreement, once the numerical fit is converged, means that the two-band assumptions do not hold for that band. Agreement supports them but does not prove them, since different omitted terms could cancel. The numerical output below gives the values for the model and for the crystal.

## Calculated quantities

```
gap = 0.0300 hartree
momentum matrix element P = 0.5000 atomic units
no free term: band-edge mass = 0.06000 electron masses
no free term: alpha = 33.3333 per hartree
no free term: alpha converted = 1.2250 per eV
k = 0.02 inverse bohr, no free term:
  energy = 0.003028 hartree
  energy with frozen denominator = 0.003333 hartree
  momentum mass = 0.07211 electron masses
  valence weight = 0.0840 (no unit)
  dropped k^2/2 over energy = 0.0661 (no unit)
k = 0.04 inverse bohr, no free term:
  energy = 0.010000 hartree
  energy with frozen denominator = 0.013333 hartree
  momentum mass = 0.10000 electron masses
  valence weight = 0.2000 (no unit)
  dropped k^2/2 over energy = 0.0800 (no unit)
k = 0.08 inverse bohr, no free term:
  energy = 0.027720 hartree
  energy with frozen denominator = 0.053333 hartree
  momentum mass = 0.17088 electron masses
  valence weight = 0.3244 (no unit)
  dropped k^2/2 over energy = 0.1154 (no unit)
gap 0.015 hartree: alpha*gap without free term = 1.0000, with = 0.9426 (no unit)
gap 0.030 hartree: alpha*gap without free term = 1.0000, with = 0.8900 (no unit)
gap 0.060 hartree: alpha*gap without free term = 1.0000, with = 0.7972 (no unit)
gap 0.120 hartree: alpha*gap without free term = 1.0000, with = 0.6504 (no unit)
with free term: band-edge mass = 0.05660 electron masses
with free term: alpha = 29.6665 per hartree
with free term: alpha converted = 1.0902 per eV
k = 0.04 inverse bohr, with free term:
  full two-band energy = 0.010800 hartree
  formula with alpha = 1/gap: 0.010475 hartree
  formula with corrected alpha: 0.010723 hartree
crystal: reciprocal vector G = 1.000 inverse bohr
crystal: potential coefficient V = 0.0150 hartree
crystal: number of plane waves = 12
crystal: gap = 0.029993 hartree
crystal: momentum matrix element = 0.500225 atomic units
crystal: mass from band = 0.056545 electron masses
crystal: mass from two-band formula = 0.056544 electron masses
crystal: alpha from band = 29.6784 per hartree
crystal: alpha from corrected formula = 29.6770 per hartree
crystal: inverse gap = 33.3408 per hartree
```
